\section*{Is extended Lagrangian Born-Oppenheimer dynamics Car-Parrinello dynamics under another name?}

\section{The argument under review}

The argument runs as follows. Car-Parrinello (CP) dynamics gives the electrons a fictitious inertia and lets them oscillate about the ground state while the nuclei move. Extended Lagrangian Born-Oppenheimer dynamics (XL) gives an auxiliary density a fictitious harmonic motion about the ground state. Both integrate nuclei and electronic variables together, without iterating to self-consistency at each step. Therefore XL is CP with a new variable, and it must carry the same systematic error, which no reduction of the time step can remove.

A common-sense rejoinder is that the auxiliary frequency in XL scales as $1/h$, where $h$ is the time step, whereas the CP frequency is fixed by a mass. Two questions have to be separated. Does the error of each method vanish as $h\to0$? And is the scaling of the frequency enough to tell the methods apart? Both can be answered in a model small enough for every term to be written down.

\section{A model with a self-consistent ground state}

Hartree atomic units are used; ``a.u.'' below means the atomic unit of the quantity named. A classical coordinate $R$, a bond length with mass $M$, is coupled to two electrons in one real orbital $(\cos\theta,\sin\theta)$ on two sites. The site energies are $\pm\Delta/2$ and the hopping element is $-t(R)$. The one-electron energy is
\begin{equation}
2\left[\tfrac{\Delta}{2}(\cos^2\theta-\sin^2\theta)-2t\sin\theta\cos\theta\right]
=\Delta\cos2\theta-2t\sin2\theta .
\end{equation}
The site populations are $n_1=2\cos^2\theta$ and $n_2=2\sin^2\theta$, with difference $p=2\cos2\theta$. The mean-field repulsion is $U(n_1^2+n_2^2)/4$. Since $n_1+n_2=2$, we have $n_1^2+n_2^2=(4+p^2)/2$, so the repulsion is $Up^2/8$ plus a constant, which is dropped. With a pair potential $V(R)$,
\begin{equation}
E(R,\theta)=V+\Delta\cos2\theta-2t\sin2\theta+\tfrac{U}{2}\cos^22\theta .
\label{E}
\end{equation}
Define $D=\Delta+Up/2=\Delta+U\cos2\theta$ and $S=\sqrt{D^2+4t^2}$. Subscripts $\theta$ and $R$ on $E$ denote partial derivatives. Then
\begin{equation}
E_\theta=-2D\sin2\theta-4t\cos2\theta .
\end{equation}
For $t>0$ the minimum has $\sin2\theta>0$, because reversing the sign of $\sin2\theta$ changes only the hopping term. Setting $E_\theta=0$ gives $\cos2\theta=-D/S$ and $\sin2\theta=2t/S$. Differentiating once more, with $D_\theta=-2U\sin2\theta$,
\begin{align}
E_{\theta\theta}&=-4D\cos2\theta+8t\sin2\theta+4U\sin^22\theta\nonumber\\
&=4\left(S+U\sin^22\theta\right)
\label{curv}
\end{align}
at the minimum. The orbital levels are $\pm S/2$, so $S$ is the orbital gap. Denote the minimizing angle by $\theta_*(R)$, its charge difference by $q_*(R)$, and the minimum energy by $E_{\rm BO}(R)$. Born-Oppenheimer (BO) motion is $M\ddot R=-E_{\rm BO}'$, a prime meaning $d/dR$. It is the reference throughout. It is exact for this mean-field model with classical nuclei and contains neither electron correlation nor nonadiabatic effects.

\section{What the nuclei feel in XL}

Let $n$ be the auxiliary charge difference. The repulsion is linearized about it, $p^2\to2pn-n^2$. The terms linear in $p$ are now $p(\Delta/2+Un/4)=D(n)\cos2\theta$, with $D(n)=\Delta+Un/2$. The minimum of $D\cos2\theta-2t\sin2\theta$ over $\theta$ is $-S(R,n)$, found by one diagonalization. This defines the shadow potential and the output charge:
\begin{equation}
\mathcal U(R,n)=V-S-\frac{Un^2}{8},\qquad q[n]=-\frac{2D}{S}.
\end{equation}
Using $\partial S/\partial n=(D/S)(U/2)$ and $\partial(D/S)/\partial D=4t^2/S^3$,
\begin{equation}
\frac{\partial\mathcal U}{\partial n}=\frac U4\,(q[n]-n),\qquad
\frac{\partial q}{\partial n}=-\frac{4Ut^2}{S^3}.
\label{dU}
\end{equation}
At $n=q_*$ the output equals the input, the linearization is exact at the minimum, and $\mathcal U=E_{\rm BO}$. By \eqref{dU} the first derivative vanishes there. With $\delta=n-q_*$,
\begin{equation}
\mathcal U=E_{\rm BO}+\tfrac12c\,\delta^2+O(\delta^3),\qquad
c=\frac U4\left(\frac{\partial q}{\partial n}-1\right)<0
\label{shadow}
\end{equation}
for $U>0$. The energy error is quadratic in $\delta$, but the force error is not. The force is taken at fixed $n$, where $\partial\delta/\partial R=-q_*'$, so
\begin{equation}
-\left.\frac{\partial\mathcal U}{\partial R}\right|_n=-E_{\rm BO}'+c\,\delta\,q_*'+O(\delta^2).
\label{force}
\end{equation}

The equations of motion follow from an extended Lagrangian. Let $r=q[n]-n$, $K=(1-\partial q/\partial n)^{-1}$, and let $m$ be an auxiliary mass:
\begin{equation}
L=\tfrac12M\dot R^2-\mathcal U+\tfrac12m\dot n^2-\tfrac12m\omega^2(Kr)^2 .
\end{equation}
Since $\partial r/\partial n=-1/K$, the equation for $n$ is
\begin{equation}
\ddot n=\omega^2Kr\left(1-r\frac{\partial K}{\partial n}\right)-\frac{U}{4m}\,r .
\end{equation}
Take $m\to0$ and $\omega\to\infty$ with $m\omega$ fixed, for motion that follows the ground state with $r=O(\omega^{-2})$. The last term is smaller than the first by a factor of order $1/(m\omega^2)$, which vanishes. The reaction on the nuclei, $-m\omega^2Kr\,\partial(Kr)/\partial R$, is of order $m$ and vanishes too. What remains is
\begin{equation}
M\ddot R=-\left.\frac{\partial\mathcal U}{\partial R}\right|_n,\qquad
\ddot n=\omega^2K(q[n]-n).
\label{xl}
\end{equation}
These limiting equations, used with a finite $\omega$, define the method examined here, without added dissipation.

\section{The lag of the auxiliary density}

The Verlet scheme turns the second equation into
\begin{equation}
n_{k+1}=2n_k-n_{k-1}+\kappa K(q[n_k]-n_k),\qquad \kappa=h^2\omega^2 .
\end{equation}
The number supplied to the program is $\kappa$. If it is kept when $h$ is changed, then $\omega=\sqrt\kappa/h$.

To first order in $\delta$, $q[n]-n=(\partial q/\partial n-1)\delta=-\delta/K$. Subtracting the second difference of $q_*$ from both sides gives
\begin{equation}
\delta_{k+1}-2\delta_k+\delta_{k-1}=-\kappa\delta_k-(q_{*,k+1}-2q_{*,k}+q_{*,k-1}).
\label{lagrec}
\end{equation}
With the nuclei frozen the last bracket is zero. Inserting $\delta_k\propto\cos(\Omega hk)$ gives
\begin{equation}
2\cos\Omega h-2=-\kappa,\qquad \cos\Omega h=1-\frac\kappa2 ,
\label{disp}
\end{equation}
so the oscillation is bounded for $0<\kappa<4$. For $\kappa=2$, $\Omega h=\pi/2$: the period is four steps, whatever $R$ or the gap may be. The continuous oscillation of \eqref{xl} is thus never resolved better as $h$ shrinks, and the convergence has to be judged from the recursion.

If $K$ is replaced by an approximation $\tilde K$, then $\kappa$ in \eqref{lagrec} becomes $\kappa\tilde K/K$. The stability bound and the size of the lag change, but its order in $h$ does not, provided $0<\kappa\tilde K/K<4$. With $\tilde K=1$ the bound is $\kappa<4K$.

When the nuclei move, the last bracket in \eqref{lagrec} is $h^2\ddot q_*+O(h^4)$. A smooth solution has a second difference smaller than itself by a factor $O(h^2)$, so
\begin{equation}
\delta_{\rm smooth}=-\frac{h^2\ddot q_*}{\kappa}+O(h^4).
\label{lag}
\end{equation}
An oscillation obeying \eqref{disp} is added to fit the start. If $n_0=q_{*,0}$ and $n_{-1}=q_{*,-1}$, it must cancel the smooth lag at two successive steps, and its amplitude is also $O(h^2)$. If instead $n_{-1}$ is set to $q_{*,0}$ while the nuclei are moving, then $\delta_{-1}\approx h\dot q_*$ and the oscillation is of order $h$. The quality of the start therefore matters.

Now insert \eqref{lag} in \eqref{force}, with $\ddot q_*=q_*'\ddot R+q_*''\dot R^2$, and collect the terms in $\ddot R$:
\begin{equation}
\left(M+\frac{ch^2q_*'^2}{\kappa}\right)\ddot R=-E_{\rm BO}'-\frac{ch^2}{\kappa}\,q_*'q_*''\dot R^2 .
\label{xlmass}
\end{equation}
To this order the lag acts as a change of inertia,
\begin{equation}
\Delta M_{\rm XL}=\frac{ch^2q_*'^2}{\kappa}=\frac{c\,q_*'^2}{\omega^2},
\label{dmxl}
\end{equation}
which is negative here because $c<0$. For $\kappa=2$ the oscillating part of $\delta$ sums to zero over four steps. Its force, of size $h^2$, therefore changes the velocity only by $O(h^3)$ and does not alter the leading result.

At fixed $\kappa$ the force error is $O(h^2)$, as is the error of the Verlet scheme for the nuclei. Over a fixed time and for smooth forces, the trajectory then differs from BO motion by $O(h^2)$. The claimed irremovable error is absent. The derivation needs a ground state that varies smoothly with $R$. Where a closing gap makes $q_*$ change abruptly, $h^2\ddot q_*$ need not be small and \eqref{lag} fails.

\section{The same calculation for CP}

In CP each electron has fictitious kinetic energy $\frac12\mu|\dot\psi|^2$, with $|\dot\psi|^2=\dot\theta^2$ for the orbital used here. For two electrons,
\begin{equation}
L_{\rm CP}=\tfrac12M\dot R^2+\mu\dot\theta^2-E(R,\theta),\qquad 2\mu\ddot\theta=-E_\theta .
\end{equation}
For frozen nuclei and small displacements, $\omega_{\rm CP}^2=E_{\theta\theta}/(2\mu)$, which with \eqref{curv} is
\begin{equation}
\omega_{\rm CP}=\sqrt{\frac{2\,(S+U\sin^22\theta_*)}{\mu}} .
\label{wcp}
\end{equation}
For $U=0$ this is $\sqrt{2S/\mu}$: the frequency falls as the gap falls.

Let $\eta=\theta-\theta_*$. When $\omega_{\rm CP}$ is well above the nuclear frequency, the slow part of $\eta$ has negligible acceleration compared with $\ddot\theta_*$. Then $2\mu\ddot\theta_*=-E_{\theta\theta}\eta$, or $\eta=-2\mu\ddot\theta_*/E_{\theta\theta}$. The force on the nuclei is
\begin{equation}
-E_R(R,\theta)=-E_{\rm BO}'-E_{R\theta}\,\eta+O(\eta^2),
\end{equation}
where $E_R(R,\theta_*)=E_{\rm BO}'$ because $E_\theta=0$ there. Differentiating $E_\theta(R,\theta_*(R))=0$ gives $E_{R\theta}=-E_{\theta\theta}\theta_*'$. The extra force is therefore $E_{\theta\theta}\theta_*'\eta=-2\mu\theta_*'\ddot\theta_*$, and with $\ddot\theta_*=\theta_*'\ddot R+\theta_*''\dot R^2$,
\begin{equation}
\left(M+2\mu\theta_*'^2\right)\ddot R=-E_{\rm BO}'-2\mu\,\theta_*'\theta_*''\dot R^2 .
\label{cpmass}
\end{equation}
The inertia change $\Delta M_{\rm CP}=2\mu\theta_*'^2$ does not contain $h$. It is the weight of the fictitious electrons that the nuclei drag along, and it vanishes where the orbital does not respond to $R$. As $h\to0$ at fixed $\mu$, the integration converges to CP motion, which differs from BO motion by $O(\mu)$.

\section{Why the rejoinder is also incomplete}

Equations \eqref{dmxl} and \eqref{cpmass} have the same structure, and the argument under review is right to see a kinship. They also show that the convergence depends on what is held fixed:
\begin{itemize}
\item XL at fixed $\omega$ keeps the inertia change $c\,q_*'^2/\omega^2$ and does not converge to BO motion.
\item CP with $\mu=\alpha h^2$ has an inertia change $2\alpha h^2\theta_*'^2$ and a frequency proportional to $1/h$. It does converge, provided $(h\omega_{\rm CP})^2=E_{\theta\theta}/(2\alpha)$ stays below the Verlet bound of 4.
\end{itemize}
A frequency proportional to $1/h$ is thus what makes XL converge, but it is not peculiar to XL.

The difference that remains lies in the electronic equation. A CP orbital moves on the energy surface itself. Its restoring force is $E_\theta$, so its frequency and its stability limit follow the gap as the nuclei move. The XL density is drawn towards the output of a diagonalization, and $K$ removes the response of that output, so $\Omega h$ depends on $\kappa$ alone in the linear regime. The price is one diagonalization per step and a kernel; CP in this model needs neither. With several charges, $\partial q/\partial n$ is a matrix and $K=(1-\partial q/\partial n)^{-1}$. The linearized residual is again turned into $-\delta$, and each component obeys \eqref{lagrec} with the same $\kappa$.

\section{A vibrating dimer}

Take $M=2000$, $V=\frac12(0.6)(R-2.5)^2$, $t=0.15\,e^{-(R-2.5)/1.5}$, $\Delta=0.3$ and $U=0.2$, all in atomic units. The motion starts at $R=2.4$ bohr with velocity 0.002 a.u.\ and lasts 1280 a.u.\ (31 fs), about three vibrational periods. The initial electronic variables are on the ground state at both starting steps. The table gives the largest error in $R$, in $10^{-3}$ bohr, relative to an accurate solution of the BO equation, sampled every 16 a.u.\ of time. ``BO'' is Verlet integration with a converged ground state at each step. XL has $\kappa=2$ in the third column and $\omega=0.0884$ a.u.\ in the fourth.

\begin{center}
\begin{tabular}{rrrrrr}
$h$ (a.u.) & BO & XL, $\kappa$ & XL, $\omega$ & CP, $\mu=400$ & CP, $\mu=4h^2$\\
16 & 11.7 & 13.4 & 13.4 & 1.61 & 25.5\\
8 & 2.9 & 3.3 & 4.6 & 9.80 & 5.1\\
4 & 0.73 & 0.83 & 2.4 & 11.95 & 1.2\\
2 & 0.18 & 0.21 & 1.8 & 12.49 & 0.29\\
1 & 0.046 & 0.052 & 1.7 & 12.63 & 0.072
\end{tabular}
\end{center}

At small $h$, halving the step divides the error by four for XL at fixed $\kappa$ and for CP with $\mu\propto h^2$. The other two extended schemes level off. From $h=2$ to $h=1$ the largest XL lag falls from $9.5\times10^{-5}$ to $2.4\times10^{-5}$ electrons, a factor of 4. The largest shadow-energy error falls from $3.1\times10^{-10}$ to $1.9\times10^{-11}$ hartree, a factor of 16, as \eqref{shadow} requires.

The CP plateau can be estimated from \eqref{cpmass}. At the equilibrium bond length, 2.12 bohr, $\theta_*'=0.102$ per bohr, so $\Delta M_{\rm CP}=2(400)(0.102)^2\approx8.3$. The relative frequency change is $-8.3/(2\times2000)=-2.1\times10^{-3}$. With nuclear frequency 0.01456 a.u., the accumulated phase is $0.01456\times1280=18.6$ rad, and half the range of $R$ is 0.31 bohr. For a harmonic vibration, a small phase error displaces $R$ by up to the phase error times the amplitude, here $2.1\times10^{-3}\times18.6\times0.31=0.012$ bohr. This estimate is harmonic, first order in $\mu$ and uses $\theta_*'$ at equilibrium only, so it is not a bound; the tabulated value is 0.0126 bohr.

For XL, $c=-0.0678$ and $q_*'=-0.360$, so at $h=16$
\begin{equation}
\Delta M_{\rm XL}=\frac{-0.0678\times16^2\times0.360^2}{2}\approx-1.1 .
\end{equation}
At $h=1$ and the same $\kappa$ it is $-0.0044$. At fixed $\omega$ it stays at $-1.1$. The same harmonic estimate gives a relative frequency change of $1.1/(2\times2000)=2.8\times10^{-4}$ and a displacement of $2.8\times10^{-4}\times18.6\times0.31=1.6\times10^{-3}$ bohr, close to the $1.7\times10^{-3}$ bohr at which the fourth column levels off.

The table holds one surprise: at $h=16$, CP with $\mu=400$ is closer to BO motion than BO Verlet is. Verlet integration of a harmonic vibration of frequency $\omega_n$ obeys \eqref{disp} with $\kappa$ replaced by $(\omega_nh)^2$. Hence $\sin(\Omega h/2)=\omega_nh/2$, and expanding the arcsine gives
\begin{equation}
\Omega\approx\omega_n\left(1+\frac{\omega_n^2h^2}{24}\right).
\end{equation}
At $h=16$ the relative increase is $(0.233)^2/24=2.3\times10^{-3}$, which nearly cancels the CP decrease of $2.1\times10^{-3}$. In this harmonic estimate the small error is a cancellation of two errors; reducing $h$ removes one and exposes the other. A single run at one step size therefore cannot decide between the methods.

The gap dependence is visible with the nuclei frozen. At $R=4.0$ bohr, $S=0.180$ hartree and $t=0.15e^{-1}=0.0552$, so $\sin^22\theta_*=(2t/S)^2=0.376$. Equation \eqref{wcp} gives
\begin{equation}
\omega_{\rm CP}=\sqrt{\frac{2(0.180+0.2\times0.376)}{400}}=0.0357\ \text{a.u.}
\end{equation}
At $R=2.0$ bohr, where $S=0.469$ hartree, it is 0.0560 a.u. The XL density with $\kappa=2$ repeats after four steps at both distances.

The accompanying program also tests the inertia equations directly. It solves \eqref{xlmass} and \eqref{cpmass} and compares their departures from BO motion with those of the simulations, after removing the Verlet error of the nuclei. Relative to the largest predicted departure, the mismatch is 0.2\% for XL at $h=2$ and 2\% for CP at $\mu=100$.

\section{Recommendation}

The claim of an irremovable error in XL should be withdrawn. The remark about $1/h$ should be kept with its condition, that $\kappa$ is fixed inside the stability range and the start is on the ground state. It should be offered as the reason for convergence, and the case for two distinct methods should rest on their electronic equations of motion.

\section*{Computed values}
Computed output:
\begin{verbatim}
Atomic units (a.u.) unless stated; lengths in bohr
mass 2000 m_e, spring 0.6 hartree/bohr^2 about 2.5 bohr
hopping 0.15 hartree at 2.5 bohr, decay length 1.5 bohr
site offset 0.3 hartree, repulsion U 0.2 hartree
start R 2.4 bohr, velocity 0.002 a.u., duration 1280 a.u.
duration 30.96 fs; 1 a.u. of time = 0.024189 fs
equilibrium R 2.12143 bohr, charge difference q* -0.94104 e
range of R in BO run 1.804 to 2.431 bohr
nuclear frequency 0.01456 a.u., period 431.6 a.u.
kernel K at equilibrium 0.7375 (no unit)
shadow curvature c -0.06779 hartree/e^2
dq*/dR -0.3603 e/bohr, dtheta*/dR 0.1021 rad/bohr
R 2.0 bohr: gap 0.4685 hartree, CP frequency (mu 400) 0.05605 a.u.
R 4.0 bohr: gap 0.1799 hartree, CP frequency (mu 400) 0.03572 a.u.
XL kappa 2.0, auxiliary period 4.000 steps
fixed XL omega for comparison 0.08839 a.u.
Largest error in R (bohr) against accurate BO motion:
h(a.u.) h(fs)  BO-Verlet XL,kappa=2 XL,fixed-w CP,mu=400 CP,mu=4h^2
  16  0.3870  1.173e-02 1.338e-02 1.338e-02 1.611e-03 2.547e-02
   8  0.1935  2.924e-03 3.324e-03 4.553e-03 9.797e-03 5.057e-03
   4  0.0968  7.305e-04 8.294e-04 2.359e-03 1.195e-02 1.178e-03
   2  0.0484  1.826e-04 2.073e-04 1.808e-03 1.249e-02 2.903e-04
   1  0.0242  4.565e-05 5.181e-05 1.669e-03 1.263e-02 7.225e-05
h(a.u.) XL omega(a.u.) max lag(e) max shadow energy error(hartree)
  16  0.08839  6.242e-03  1.355e-06
   8  0.17678  1.529e-03  8.129e-08
   4  0.35355  3.788e-04  4.990e-09
   2  0.70711  9.462e-05  3.114e-10
   1  1.41421  2.364e-05  1.943e-11
XL error ratio, h 2 to 1: 4.001
CP mu 100, h 1: largest error 2.951e-03 bohr
CP error ratio, mu 400 to 100: 4.279
CP inertia change at equilibrium, mu 400: 8.3348 m_e
XL inertia change at equilibrium, h 16: -1.126263 m_e
XL inertia change at equilibrium, h 1: -0.004399 m_e
lag law mismatch, h 2: 0.048 percent
inertia prediction mismatch: XL 0.23 percent, CP 2.17 percent
all tests passed
\end{verbatim}
